# Finding factor-of-two shear errors in rotated film stiffness with Mandel eigenvalues

## The invariant that fixes the form

Rotating the axes of a film changes the components of its stiffness but not the elastic energy of a given strain state. The squared tensor norm \(\varepsilon:\varepsilon=\sum_{ij}\varepsilon_{ij}^2\) does not change either. The stationary values of the energy density at fixed norm are therefore properties of the material. If the six strain components are scaled so that their ordinary squared length equals \(\varepsilon:\varepsilon\), the energy density is half a quadratic form with a symmetric 6×6 matrix. The eigenvalues of this matrix are twice the stationary values at \(\varepsilon:\varepsilon=1\).

Give the normal components weight 1 and the shear components weight \(w\). A 45° rotation about axis 3 turns the strain \(\mathrm{diag}(1,-1,0)\), of squared length 2, into a shear with \(|\varepsilon_{12}|=1\), of squared length \(w^2\). Invariance requires \(w=\sqrt2\). Since

\[
\varepsilon:\varepsilon=\varepsilon_{11}^2+\varepsilon_{22}^2+\varepsilon_{33}^2+2(\varepsilon_{23}^2+\varepsilon_{13}^2+\varepsilon_{12}^2),
\]

this choice serves every rotation. It defines the Mandel form.

The Voigt order here is 11, 22, 33, 23, 13, 12. Voigt strain \(e_V\) contains engineering shears such as \(2\varepsilon_{23}\); Voigt stress \(\sigma_V\) contains \(\sigma_{23}\) without a factor. With \(W=\mathrm{diag}(1,1,1,\sqrt2,\sqrt2,\sqrt2)\),

\[
\varepsilon_M=W^{-1}e_V,\qquad \sigma_M=W\sigma_V .
\]

Substituting \(\sigma_V=Ce_V\) gives \(\sigma_M=WCW\varepsilon_M\), hence

\[
C_M=WCW .
\]

Normal-normal entries keep their value, normal-shear entries gain \(\sqrt2\), and shear-shear entries gain 2.

The test compares the six eigenvalues of \(C_M\) before and after rotation. A change beyond numerical error proves a fault. No change does not prove the rotation correct; a second run on a special probe material closes part of that gap.

## Correct rotation

Let the rows of the orthogonal matrix \(R\) be the film axes written in crystal coordinates, so that \(\sigma'=R\sigma R^T\). For symmetric tensors \(A\) and \(B\),

\[
(RAR^T):(RBR^T)=\mathrm{tr}(RAR^TRBR^T)=\mathrm{tr}(AB)=A:B .
\]

Rotation therefore preserves the scalar product. In an orthonormal tensor basis \(B_I\) it acts through the orthogonal matrix \(Q_{IJ}=B_I:(RB_JR^T)\). Then

\[
\sigma_M'=Q\sigma_M=QC_M\varepsilon_M=QC_MQ^T\varepsilon_M',
\qquad C_M'=QC_MQ^T,
\]

and

\[
\det(C_M'-\lambda I)=\det[Q(C_M-\lambda I)Q^T]=\det(C_M-\lambda I).
\]

All six eigenvalues are preserved, with their multiplicities.

In Voigt form, \(\sigma_V'=M\sigma_V\) and \(e_V'=Ne_V\), where

\[
M=W^{-1}QW,\qquad N=WQW^{-1}=M^{-T}.
\]

Because \(N^{-1}=M^T\),

\[
\sigma_V'=MCe_V=MCN^{-1}e_V'=MCM^Te_V',\qquad C'=MCM^T .
\]

The factor of two enters \(M\) through the symmetry of stress. In \(\sigma'_{ii}=\sum_{kl}R_{ik}R_{il}\sigma_{kl}\), the terms \(kl\) and \(lk\) are equal, so the normal-shear entry of \(M\) is \(2R_{ik}R_{il}\). In \(N\) the engineering strain already contains that 2, and the entry is \(R_{ik}R_{il}\). The corresponding entry of \(Q\) is \(\sqrt2R_{ik}R_{il}\).

These relations were tested on 40 random rotations, each with a random positive stiffness without crystal symmetry. \(MCM^T\) agreed with direct rotation of the fourth-rank tensor, and the eigenvalues agreed to better than \(10^{-12}\) of the largest one.

## What a fault does to the spectrum

Suppose the code computes \(C'=TCT^T\) with some matrix \(T\). Inserting \(W^{-1}W\) on both sides of \(C\) gives

\[
C_M'=T_MC_MT_M^T,\qquad T_M=WTW^{-1}.
\]

Four faults are considered:

1. The strain matrix is used: \(T=N\), \(T_M=W^2QW^{-2}\).
2. The Mandel rotation is applied to the Voigt stiffness: \(T=Q\), \(T_M=WQW^{-1}\).
3. The 2 is missing from the normal-shear block of \(M\): \(T_M\) is \(Q\) with that block halved.
4. The Mandel result is reported as Voigt: \(T=QW\), \(T_M=WQ\).

For a cubic crystal, define \(d=C_{11}-C_{12}\) and \(s=2C_{44}\). The normal block of \(C\) is \(d\) times the identity plus \(C_{12}\) times a matrix of ones. Its eigenvalues are \(C_{11}+2C_{12}\) for equal strains and \(d\), twice, for traceless normal strains. The three shears each give \(s\).

Take a (110) film with axes \(1'=[001]\), \(2'=[1\bar10]\), \(3'=[110]\). With unit vectors \(x=(2'+3')/\sqrt2\) and \(y=(3'-2')/\sqrt2\), and juxtaposition denoting the tensor product,

\[
xy+yx=3'3'-2'2',\qquad xx-yy=2'3'+3'2'.
\]

The crystal shear \(xy\), with eigenvalue \(s\), becomes a normal mode of the film. The normal mode \(xx-yy\), with eigenvalue \(d\), becomes a shear. The other modes do not cross between the two classes. A fault that scales the crossing amplitudes by \(a\) scales the eigenvalue by \(a^2\):

- Fault 1 has amplitudes 1/2 and 2, so the pair \((s,d)\) becomes \((s/4,4d)\).
- Fault 2 has \(1/\sqrt2\) and \(\sqrt2\), giving \((s/2,2d)\).
- Fault 3 has 1/2 and 1, giving \((s/4,d)\).
- Fault 4 multiplies every film shear by \(\sqrt2\), giving \((s,2d)\) and also doubling the two remaining shear eigenvalues.

A determinant test is weaker. In faults 1 and 2, \(T\) is similar to \(Q\), so \((\det T)^2=1\) and the determinant is preserved for any material.

The eigenvalues of the unconverted Voigt matrix are also unsuitable. They generally change under a correct rotation, whereas fault 2 preserves them because \(QCQ^T\) has the spectrum of \(C\). That test can reject correct work and accept a faulty result.

## Closing the gap with a probe

The spectrum test can miss a harmful fault. In the (110) film, fault 1 returns the pair \((s/4,4d)\). If \(s=4d\), this is \((d,s)\), the original set. The anisotropy ratio is then \(s/d=4\), and the faulty output is simply the unrotated stiffness. Fault 2 has the same blind spot at \(s=2d\).

The remedy is to send \(C_M=I\) through the same rotation code. Its Voigt input is

\[
C_{\rm probe}=W^{-2}=\mathrm{diag}(1,1,1,\tfrac12,\tfrac12,\tfrac12),
\]

an isotropic material whose stress equals its tensor strain in chosen units. The output is \(T_MT_M^T\). This matrix is symmetric, so all its eigenvalues equal 1 if and only if it is the identity, that is, if and only if \(T_M\) is orthogonal.

For faults 1, 2 and 3, the normal-shear block of \(Q\) is multiplied by \(f=1/2\), \(1/\sqrt2\) and \(1/2\). Row \(i\) of \(Q\) has unit length, and its normal entries \(R_{ij}^2\) contribute \(\sum_jR_{ij}^4\). The diagonal element of the probe output is therefore

\[
\sum_jR_{ij}^4+f^2\Bigl(1-\sum_jR_{ij}^4\Bigr)
=1-(1-f^2)\Bigl(1-\sum_jR_{ij}^4\Bigr).
\]

It equals 1 for all three rows only if each row of \(R\) has a single nonzero entry, \(\pm1\). Such a rotation merely relabels or reverses axes. Normal and shear components then do not mix, \(Q\) commutes with \(W\), and the three faulty matrices equal \(M\). Thus the probe misses these faults only where they do no harm. Fault 4 gives \(WQQ^TW=W^2\), with eigenvalues 1, 1, 1, 2, 2, 2 for every rotation.

Small rotations are a useful limit. For an angle \(\theta\) about axis 3, the components \((\varepsilon_{11}-\varepsilon_{22})/\sqrt2\) and \(\sqrt2\varepsilon_{12}\) turn into each other through \(2\theta\). With \(c=\cos2\theta\) and \(q=\sin2\theta\), fault 1 has the block

\[
T_M=\begin{pmatrix}c&q/2\\-2q&c\end{pmatrix}.
\]

The determinant of \(T_MT_M^T\) is 1 and its trace is \(2c^2+17q^2/4=2+9q^2/4\). Its eigenvalues are \(\lambda\) and \(1/\lambda\), with

\[
\lambda+\lambda^{-1}=2+\tfrac94\sin^2 2\theta .
\]

At 45° they are 4 and 1/4. At small \(\theta\) they are \(1\pm3\theta\) to first order, with \(\theta\) in radians, so the signal is linear in the angle.

## Pseudocode

```
function mandel_spectrum(C):
    require C symmetric within input error
    return sorted eigenvalues of W C W

function check_rotation(C, R, rotate, tol, tol_probe):
    require R R^T = I and det R = 1
    C_new = rotate(C, R)
    old = mandel_spectrum(C)
    new = mandel_spectrum(C_new)
    require old[1] > 0
    if max |new - old| / old[6] > tol:
        return "fault"
    P = diag(1, 1, 1, 1/2, 1/2, 1/2)
    p = mandel_spectrum(rotate(P, R))
    if max |p - 1| > tol_probe:
        return "fault in rotation matrix"
    return "no fault found by these checks"
```

The symmetry check matters because symmetric eigenvalue routines may read only one triangle and would overlook an error in the other.

## Cost, stability and tolerance

Two dense 6×6 products take \(2\times6^3=432\) multiplications. Rotating the full tensor one index at a time takes \(4\times3^5=972\). A symmetric 6×6 eigenvalue problem is of similar small size, so the check can accompany each rotation in ordinary film calculations.

An orthogonal transformation does not amplify errors in the 2-norm. Rounding errors in the eigenvalues should be judged against the largest eigenvalue; a very soft mode may have a poor relative accuracy of its own.

Tabulated stiffnesses need a wider tolerance. If the rotated Voigt entries are rounded to step \(h\), each error is at most \(h/2\). In Mandel form, with \(w_I=W_{II}\), it is at most \(hw_Iw_J/2\). For a unit vector \(v\),

\[
|v^T\Delta C_Mv|\le\frac h2\Bigl(\sum_Iw_I|v_I|\Bigr)^2
\le\frac h2\sum_Iw_I^2=\frac{9h}{2}.
\]

The second step is the Cauchy-Schwarz inequality. Weyl's inequality then bounds each eigenvalue shift by \(4.5h\). If the reference matrix was independently rounded with the same step, the allowances add to \(9h\).

Rounding also affects the probe. Its entries are 1 and 1/2, so a rotation code that rounds its output to a step of 1 spoils it even when the rotation is correct. In that case multiply the probe by a factor much larger than \(h\) before the rotation, and divide the resulting eigenvalues by the same factor.

For \(h=1\) GPa and an unrounded reference, the bound is 4.5 GPa. The largest shift found in 200 random rotations of the tantalum stiffness below was 2.3 GPa.

## Worked case: a (110) tantalum film

Take rough stiffnesses \(C_{11}=260\), \(C_{12}=160\) and \(C_{44}=82\) GPa for bcc tantalum. Then \(d=100\) GPa, \(s=164\) GPa and \(s/d=1.64\). The correct Mandel spectrum is 100, 100, 164, 164, 164, 580 GPa in both sets of axes. The Voigt spectrum changes from 82, 82, 82, 100, 100, 580 to 50, 82, 82, 100, 164, 580 GPa, although the rotation is correct.

The film is on silicon. A rough expansion difference of \(4\times10^{-6}\) per K and cooling by 500 K give a misfit strain

\[
\varepsilon=4\times10^{-6}\times500=0.0020 .
\]

This expansion difference is typical of room temperature. Silicon's expansion coefficient rises on heating, so for cooling from about 800 K to 300 K the mean difference is nearer \(3\times10^{-6}\) per K, and all thermal stresses below would be a fifth to a quarter lower. The constant value is kept as a simple example; the relative effects of the faults do not depend on it.

The free tantalum would contract more than silicon, so the bonded film is in tension. The in-plane strain is equal in both directions, and the free surface requires \(\sigma_{33}=\sigma_{13}=\sigma_{23}=0\).

A unit strain along \(3'\) is \(\tfrac12(xx+yy+xy+yx)\). It produces \(\sigma_{xx}=\sigma_{yy}=(C_{11}+C_{12})/2\) and \(\sigma_{xy}=C_{44}\). Projecting onto \(3'3'\) and \(2'2'\) gives

\[
C'_{33}=\frac{C_{11}+C_{12}}2+C_{44}=292\ \mathrm{GPa},\quad
C'_{23}=\frac{C_{11}+C_{12}}2-C_{44}=128\ \mathrm{GPa}.
\]

By symmetry \(C'_{22}=C'_{33}\). Also \(C'_{11}=260\) GPa and \(C'_{12}=C'_{13}=160\) GPa. The modes found above are each purely normal or purely shear, so no normal-shear coupling remains. The condition \(\sigma_{33}=0\) gives

\[
\frac{\varepsilon_{33}}{\varepsilon}=-\frac{160+128}{292}=-0.986 .
\]

The film moduli, defined as stress divided by \(\varepsilon\), are

\[
Y_1=260+160-160(0.986)=262\ \mathrm{GPa},
\]
\[
Y_2=160+292-128(0.986)=326\ \mathrm{GPa}.
\]

Multiplication by 0.0020 gives 524 MPa along \([001]\) and 652 MPa along \([1\bar10]\). An independent solution in crystal axes, without rotating the stiffness, agrees. Since the inputs are rough, the third figure in these stresses serves only to compare calculations with one another.

The faults act as follows, with material, misfit and orientation held fixed. The defect is the largest change among sorted eigenvalues divided by 580 GPa.

| Fault | Defect | Stresses along \(1',2'\) (MPa) |
|---|---:|---:|
| 1: strain matrix | 0.407 | 355, 206 |
| 2: \(Q\) on Voigt | 0.062 | 421, 379 |
| 3: missing 2 | 0.110 | 355, 206 |
| 4: Mandel read as Voigt | 0.283 | 524, 652 |

Faults 1 and 2 reverse the order of the two stresses while preserving the determinant. Fault 2 has a small defect because 1.64 is not far from its blind ratio of 2; its probe eigenvalues, 0.50 and 2.00, remain clear. Faults 1 and 3 give equal stresses because both replace \(s\) by \(s/4\) in the normal block, and this load excites no shear.

Fault 4 leaves the stresses correct. Using \(C_M\) as a Voigt matrix merely rescales the unknown out-of-plane shears, and the zero-traction conditions are unaffected. For equal biaxial strain, \(\sigma_{11}\) and \(\sigma_{22}\) therefore survive this fault in any orientation, though shear stiffnesses are wrong. A correct film stress does not certify the matrix.

## Faults that remain invisible

A transposed \(R\) is still a rotation, so it passes both the spectrum and probe tests. Here it makes the film normal a cube axis and gives 446 MPa in both directions. In this film a direct check of the normal stiffness exposes it. That is not so in every orientation: for a rotation about axis 3, \(R\) and \(R^T\) give the same normal stiffness. For a cubic crystal and unit normal \(n\),

\[
C'_{33}=C_{11}-2(d-s)(n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2).
\]

This follows from \(C'_{33}=C_{11}\sum_i n_i^4+(2C_{12}+4C_{44})\sum_{i<j}n_i^2n_j^2\) and \(\sum_i n_i^4=1-2\sum_{i<j}n_i^2n_j^2\). The intended normal gives \(260-2(-64)/4=292\) GPa, while a cube axis gives 260 GPa. This check does not detect a wrong in-plane angle. In this film the same formula with \(n\) along \(1'\) does: it gives 260 GPa only along a cube axis, and \([001]\) is the only cube axis in the film plane, apart from its sign. Small errors hardly show, however, because the stiffness is stationary at \([001]\): an angle error of 5° raises it by only about 1 GPa.

An input error also passes. If \(C_{44}\) is doubled before rotation, both spectra contain the same error, and the stresses become 664 and 1017 MPa. Input constants need a separate check against their definition and source.

## The model beside a real film

The tantalum constants are rough, and the stresses are those of a linear thermal-misfit model with one in-plane crystal orientation. A fibre-textured film has grains at many in-plane angles; if each carries the same misfit strain and the angles are uniformly distributed, the mean stress is 588 MPa. Sputtered tantalum can also form a tetragonal phase, to which these cubic constants do not apply.

The largest omission is growth stress. A rough magnitude of 1000 MPa, of either sign, is 1.7 times the mean thermal stress. Yielding may matter as well: the von Mises stress of 598 MPa is 0.60 of a rough fine-grained film strength of 1000 MPa, but about 3 times a rough soft-bulk strength of 200 MPa. In the latter case the elastic result fails.

Using the film at a temperature 100 K higher removes 20% of the misfit if the expansion difference stays constant, and lowers the film moduli by roughly 1 to 2%, since \(C_{44}\) of tantalum softens faster on heating than \(C_{11}\) and \(C_{12}\). For nonlinear elasticity only the effect of the volume strain is estimated: with a rough pressure derivative of 4, the bulk modulus changes by about 0.8%. The nonlinear response to shear is not included. A 5° texture tilt changes either stress by at most 1.4% over the tilt directions sampled. For a 200 nm film on a 500 µm substrate of rough biaxial modulus 180 GPa, substrate compliance removes about 0.3% of the misfit. The loss of misfit on heating must be included in any comparison with experiment: it lowers the stress along \(1'\) by 20%, about as much as fault 2 does. The other corrections estimated in this paragraph are between 0.3% and about 2%, much smaller than the stress errors of faults 1 to 3. Growth stress or yielding could still make a comparison with measured stress inconclusive. The matrix checks do not depend on either. The full values are in the numerical output.

## Numbers as computed

```
Ta rough C11, C12, C44 (GPa): 260 160 82
anisotropy 2C44/(C11-C12): 1.64
rough expansion difference (1e-6/K): 4.0
cooling (K): 500; misfit strain (%): 0.20
film C11 C22 C33 C44 C55 C66 (GPa): 260.0 292.0 292.0 50.0 82.0 82.0
film C12 C13 C23 (GPa): 160.0 160.0 128.0
Mandel eigenvalues, crystal axes (GPa): 100.0 100.0 164.0 164.0 164.0 580.0
Voigt eigenvalues, crystal axes (GPa): 82.0 82.0 82.0 100.0 100.0 580.0
Voigt eigenvalues, film axes (GPa): 50.0 82.0 82.0 100.0 164.0 580.0
out-of-plane / in-plane strain: -0.9863
film moduli along [001], [1-10] (GPa): 262.2 325.8
[correct] Mandel eigenvalues (GPa): 100.0 100.0 164.0 164.0 164.0 580.0
  relative defect: 0.000; determinant ratio: 1.000
  probe eigenvalues: 1.00 1.00 1.00 1.00 1.00 1.00
  stress along [001], [1-10] (MPa): 524 652
[strain matrix N used] Mandel eigenvalues (GPa): 41.0 100.0 164.0 164.0 400.0 580.0
  relative defect: 0.407; determinant ratio: 1.000
  probe eigenvalues: 0.25 1.00 1.00 1.00 1.00 4.00
  stress along [001], [1-10] (MPa): 355 206
[Mandel Q on Voigt C] Mandel eigenvalues (GPa): 82.0 100.0 164.0 164.0 200.0 580.0
  relative defect: 0.062; determinant ratio: 1.000
  probe eigenvalues: 0.50 1.00 1.00 1.00 1.00 2.00
  stress along [001], [1-10] (MPa): 421 379
[missing 2 in M] Mandel eigenvalues (GPa): 41.0 100.0 100.0 164.0 164.0 580.0
  relative defect: 0.110; determinant ratio: 0.250
  probe eigenvalues: 0.25 1.00 1.00 1.00 1.00 1.00
  stress along [001], [1-10] (MPa): 355 206
[Mandel read as Voigt] Mandel eigenvalues (GPa): 100.0 164.0 200.0 328.0 328.0 580.0
  relative defect: 0.283; determinant ratio: 8.000
  probe eigenvalues: 1.00 1.00 1.00 2.00 2.00 2.00
  stress along [001], [1-10] (MPa): 524 652
transposed R, spectrum passes; stresses (MPa): 446 446
C44 doubled at input, spectrum passes; stresses (MPa): 664 1017
blind model crystal C44 (GPa): 200; anisotropy: 4.0
  its film C22, true and faulty (GPa): 410.0 260.0
rounding step (GPa): 1.0; eigenvalue bound (GPa): 4.5
  largest shift in 200 rotations (GPa): 2.27
mean film stress (MPa): 588; von Mises: 598 MPa
rough growth stress (MPa): 1000; ratio to mean stress: 1.7
rough yield, fine-grained film and soft bulk (MPa): 1000 200
  von Mises / yield, film and bulk: 0.60 2.99
use 100 K hotter: misfit lost (%): 20; rough softening (%): 1.0
nonlinear elasticity, rough dK/dp = 4: 0.8 %
texture tilt 5 deg: largest stress change (%): 1.37
film (nm): 200; substrate (um): 500; rough substrate modulus (GPa): 180
  misfit lost to substrate compliance (%): 0.26
```
